\section{Boron rejected into a surface-rich phase: the arcsine law}

A constant supply of boron splits in two once the silicon surface holds as much boron as it can dissolve. One part keeps diffusing into the silicon, and the rest collects in a boron-rich phase on the surface. If the supply $F$ starts at $t=0$ and the surface saturates at $t^*$, the two fluxes for $t\ge t^*$ are
\begin{equation}
J(t)=\frac{2F}{\pi}\arcsin\sqrt{\frac{t^*}{t}},\qquad
G(t)=F-J(t).
\label{eq:law}
\end{equation}
Here $J$ enters the silicon and $G$ is rejected into the surface phase. The problems below derive this law, integrate it to doses, and apply it to a boron-rich layer grown from BCl$_3$.

\subsection{Premises and conventions}

\begin{itemize}
\item Silicon fills $x\ge 0$ and is treated as infinitely deep. It contains no boron at $t=0$.
\item $C(x,t)$ is the concentration of dissolved boron. It obeys $\partial C/\partial t=D\,\partial^2C/\partial x^2$ with a constant diffusivity $D$.
\item Fluxes count boron atoms per area and time, and are positive into the silicon. Doses count atoms per area.
\item Every supplied atom either dissolves in the silicon or joins the boron-rich phase at $x=0$.
\item The boron-rich phase appears as soon as the surface concentration reaches the solubility $C_s$. While the phase is present, it holds the surface at $C_s$.
\item The plane $x=0$ stays fixed. Silicon that is etched or taken up by the boron-rich phase is left out of the model.
\end{itemize}

We write $C_0(t)=C(0,t)$ for the surface concentration.

\subsection{Problem 1: When does the surface saturate?}

Relate the surface concentration to an arbitrary flux $J(t)$ into the silicon. Then find $t^*$ for the constant supply $F$.

\paragraph{Solution.}
Start with the response to a single short pulse that brings one atom per area through the surface at $t=0$:
\begin{equation}
g(x,t)=\frac{1}{\sqrt{\pi Dt}}\exp\!\left(-\frac{x^2}{4Dt}\right).
\label{eq:kernel}
\end{equation}
This function satisfies the diffusion equation. Its integral over $x\ge0$ is 1, so it holds the whole pulse. Its slope at $x=0$ vanishes for $t>0$, so nothing crosses the surface after the pulse.

The diffusion equation is linear, so a flux $J(\tau)$ acts as a sequence of pulses $J(\tau)\,d\tau$, each of age $t-\tau$. Adding them at $x=0$ gives
\begin{equation}
C_0(t)=\frac{1}{\sqrt{\pi D}}\int_0^t\frac{J(\tau)}{\sqrt{t-\tau}}\,d\tau .
\label{eq:surface}
\end{equation}
Before saturation all supplied boron dissolves, so $J=F$ and
\begin{equation}
C_0(t)=2F\sqrt{\frac{t}{\pi D}},\qquad 0\le t\le t^* .
\label{eq:rise}
\end{equation}
Setting $C_0(t^*)=C_s$ yields
\begin{equation}
t^*=\frac{\pi D C_s^2}{4F^2}.
\label{eq:tstar}
\end{equation}
Doubling the supply therefore cuts the saturation time to a quarter. The dose dissolved by then, $Ft^*=\pi DC_s^2/(4F)$, is halved: a stronger supply saturates the surface with less boron in the silicon.

\subsection{Problem 2: How does the surface history fix the flux?}

After $t^*$ we know the surface concentration but not the flux. Invert \eqref{eq:surface} to obtain the dose $Q_s(t)$ in the silicon and the flux $J(t)$ from $C_0$.

\paragraph{Solution.}
Multiply \eqref{eq:surface} by $1/\sqrt{T-t}$, integrate over $t$ from 0 to $T$, and exchange the order of integration:
\begin{equation}
\int_0^T\frac{C_0(t)}{\sqrt{T-t}}\,dt
=\frac{1}{\sqrt{\pi D}}\int_0^T J(\tau)
\left[\int_\tau^T\frac{dt}{\sqrt{(T-t)(t-\tau)}}\right]d\tau .
\end{equation}
The substitution $t=\tau+(T-\tau)\sin^2\theta$ turns the bracket into $\int_0^{\pi/2}2\,d\theta=\pi$, whatever $\tau$ and $T$ are. The remaining integral of $J$ is the dose, so
\begin{equation}
Q_s(T)=\sqrt{\frac{D}{\pi}}\int_0^T\frac{C_0(t)}{\sqrt{T-t}}\,dt .
\label{eq:dosehistory}
\end{equation}
The dose in the silicon thus follows from the surface history and $D$ alone.

For the flux, take a history that starts from $C_0(0)=0$ and is continuous. Integration by parts gives
\begin{equation}
Q_s(T)=2\sqrt{\frac{D}{\pi}}\int_0^T\sqrt{T-t}\;C_0'(t)\,dt ,
\end{equation}
because the boundary terms vanish at both ends. Differentiating with respect to $T$ and renaming the variables,
\begin{equation}
J(t)=\sqrt{\frac{D}{\pi}}\int_0^t\frac{C_0'(\tau)}{\sqrt{t-\tau}}\,d\tau .
\label{eq:fluxhistory}
\end{equation}
Each past rise of the surface concentration still drives a flux, with a weight that falls as the inverse square root of its age.

\subsection{Problem 3: Derive the arcsine law}

Find the flux into the silicon for $t>t^*$. Show also where the rejected boron can collect.

\paragraph{Solution.}
The surface history has two parts. By \eqref{eq:rise} and the definition of $t^*$, it is $C_0=C_s\sqrt{t/t^*}$ up to $t^*$. From then on it is $C_0=C_s$. Its derivative is
\begin{equation}
C_0'(\tau)=
\begin{cases}
\dfrac{C_s}{2\sqrt{t^*\tau}}, & 0<\tau<t^*,\\[2ex]
0, & \tau>t^*.
\end{cases}
\end{equation}
The integral in \eqref{eq:fluxhistory} therefore stops at $t^*$, although the flux is wanted at the later time $t$:
\begin{equation}
J(t)=\sqrt{\frac{D}{\pi}}\;\frac{C_s}{2\sqrt{t^*}}
\int_0^{t^*}\frac{d\tau}{\sqrt{\tau(t-\tau)}} .
\end{equation}
Put $\tau=t\sin^2\theta$. The integrand becomes $2\,d\theta$, and the upper limit becomes $\theta=\arcsin\sqrt{t^*/t}$. Hence
\begin{equation}
J(t)=\sqrt{\frac{D}{\pi}}\;\frac{C_s}{\sqrt{t^*}}\,
\arcsin\sqrt{\frac{t^*}{t}} .
\end{equation}
Equation \eqref{eq:tstar} gives $C_s/\sqrt{t^*}=2F/\sqrt{\pi D}$. The diffusivity cancels, and the prefactor is $2F/\pi$. This is the first part of \eqref{eq:law}. The second part is the atom balance at the surface.

Two limits check the result. At $t=t^*$ the arcsine is $\pi/2$ and $J=F$, so the flux joins the earlier stage without a jump. For $t\gg t^*$ the arcsine approaches its argument, and
\begin{equation}
J(t)\to\frac{2F}{\pi}\sqrt{\frac{t^*}{t}}=C_s\sqrt{\frac{D}{\pi t}} .
\label{eq:late}
\end{equation}
The supply has dropped out: at late times the silicon takes up boron at a rate set by $C_s$, $D$ and $t$.

The place of the rejected boron follows from the maximum principle for the diffusion equation. For a bounded solution that starts from zero, the concentration inside never exceeds the largest surface value reached so far. That value is $C_s$, so the interior does not become supersaturated. In this model the rejected boron collects at $x=0$, as a closed layer or as precipitates there.

\subsection{Problem 4: Why not restart the clock?}

A tempting shortcut ignores the boron dissolved before $t^*$. It treats the silicon as undoped at $t^*$ and switches the surface to $C_s$ at that moment. Compare its flux with the arcsine law.

\paragraph{Solution.}
Insert $C_0=0$ before $t^*$ and $C_0=C_s$ afterwards into \eqref{eq:dosehistory}. The dose is $2C_s\sqrt{D(t-t^*)/\pi}$, and its time derivative is
\begin{equation}
J_{\rm restart}(t)=C_s\sqrt{\frac{D}{\pi(t-t^*)}}
=\frac{2F}{\pi}\sqrt{\frac{t^*}{t-t^*}} .
\end{equation}
This exceeds the supply $F$ for $t-t^*<4t^*/\pi^2$. During that interval the silicon would take up more boron than arrives, while no boron-rich phase exists yet to provide the difference. The shortcut violates the atom balance.

The error has one sign at all later times. With $\varphi=\arcsin\sqrt{t^*/t}$, the shortcut gives $(2F/\pi)\tan\varphi$ and the arcsine law gives $(2F/\pi)\varphi$. Since $\tan\varphi>\varphi$ for $0<\varphi<\pi/2$, the shortcut overstates the flux into the silicon and understates the growth of the surface phase.

\subsection{Problem 5: How fast does the boron-rich phase grow?}

Rewrite $G(t)$ so that its start at $t^*$ is visible. Find when a given fraction $f$ of the supply is rejected.

\paragraph{Solution.}
The angle $\pi/2-\varphi$ has cosine $\sqrt{t^*/t}$, and therefore tangent $\sqrt{t/t^*-1}$. Replacing the arcsine in $G=F-J$ gives
\begin{equation}
G(t)=\frac{2F}{\pi}\arctan\sqrt{\frac{t}{t^*}-1} .
\label{eq:arctan}
\end{equation}
The rejected flux starts from zero, grows steadily, and tends to $F$. It is positive for every $t>t^*$, so the boron-rich phase does not shrink while the supply is on.

Setting $G=fF$ and solving for the time,
\begin{equation}
t_f=\frac{t^*}{\cos^2(\pi f/2)} .
\end{equation}
Half of the supply is rejected at $t=2t^*$. Nine tenths are rejected at 40.9 times $t^*$.

\subsection{Problem 6: How is the total dose shared?}

Integrate the two fluxes. Find the dose $Q_s$ in the silicon and the dose $Q_r$ in the boron-rich phase, and the time at which the two are equal.

\paragraph{Solution.}
Let $u=t/t^*\ge1$. The silicon holds $Ft^*$ at $u=1$, and the later intake requires the integral of $\arcsin(1/\sqrt u)$. Integration by parts, with
\begin{equation}
\frac{d}{du}\arcsin\frac{1}{\sqrt u}=-\frac{1}{2u\sqrt{u-1}},
\end{equation}
gives $u\arcsin(1/\sqrt u)+\sqrt{u-1}-\pi/2$ for the integral from 1 to $u$. Multiplied by $2Ft^*/\pi$, the last term cancels the initial dose $Ft^*$. The result is
\begin{equation}
Q_s=\frac{2Ft^*}{\pi}\left[u\arcsin\frac{1}{\sqrt u}+\sqrt{u-1}\right].
\label{eq:qs}
\end{equation}
The total supplied dose is $Ft^*u$, so the rest is
\begin{equation}
Q_r=\frac{2Ft^*}{\pi}\left[u\arctan\sqrt{u-1}-\sqrt{u-1}\right].
\label{eq:qr}
\end{equation}
Just after saturation, expansion of the arctangent gives $Q_r\approx\frac{4}{3\pi}Ft^*(u-1)^{3/2}$. The phase starts with zero growth rate. For $u\gg1$ the bracket in \eqref{eq:qs} approaches $2\sqrt u$, so
\begin{equation}
Q_s\to\frac{4Ft^*}{\pi}\sqrt u=2C_s\sqrt{\frac{Dt}{\pi}} .
\label{eq:qlate}
\end{equation}

For equal doses, use $\sin\varphi=1/\sqrt u$ again. The share of the silicon is
\begin{equation}
\frac{Q_s}{Ft}=\frac{2\varphi+\sin2\varphi}{\pi} .
\end{equation}
Setting this to $1/2$ and writing $2\varphi=\pi/2-z$ leaves $\cos z=z$, with the root $z=$ 0.739. Then $\sin^2\varphi=(1-\sin z)/2$, and the doses are equal at
\begin{equation}
\frac{t}{t^*}=\frac{2}{1-\sin z} ,
\end{equation}
which is 6.13. This is later than $2t^*$, the time at which the two fluxes are equal, because the silicon takes up the larger flux until $2t^*$ and so still holds the larger dose then.

\subsection{Problem 7: What happens when the supply is cut?}

The supply stops at $t_1>t^*$, and the temperature stays the same. Assume that the boron-rich phase gives its boron back to the silicon freely. When is it used up?

\paragraph{Solution.}
As long as the phase is present, it holds the surface at $C_s$. The surface history is then the same as with the supply on. By \eqref{eq:fluxhistory}, so is the flux into the silicon. Equations \eqref{eq:law} and \eqref{eq:qs} for $J$ and $Q_s$ continue to hold, with $F$ denoting the former supply, which set the history before $t^*$. What changes is the balance of the phase: it now loses boron at the rate $J$.

The phase is used up at the time $t_2$ when all supplied boron has dissolved:
\begin{equation}
Q_s(t_2)=Ft_1 .
\label{eq:exhaust}
\end{equation}
For $t_2\gg t^*$ the late form \eqref{eq:qlate} applies, and
\begin{equation}
\frac{t_2}{t_1}\approx\frac{\pi^2}{16}\,\frac{t_1}{t^*} .
\label{eq:t2}
\end{equation}
The time to dissolve the phase thus grows as the square of the supply time.

\subsection{Problem 8: A boron-rich layer from BCl$_3$ at 900\,$^\circ$C}

Silicon is exposed to BCl$_3$ in hydrogen at 900\,$^\circ$C for 1800\,s. In the model, boron is set free by
\begin{equation}
2\,\mathrm{BCl_3}+3\,\mathrm{H_2}\to2\,\mathrm{B}+6\,\mathrm{HCl},
\end{equation}
and $F$ counts the boron atoms that this reaction leaves on the surface. The parameters are assumed values for a model system:
\begin{itemize}
\item supply $F$: 0.05\,nm$^{-2}$\,s$^{-1}$;
\item diffusivity $D$: 1\,nm$^2$\,s$^{-1}$;
\item solubility $C_s$: 0.2\,nm$^{-3}$;
\item boron density $n_B$ of the boron-rich layer: 50\,nm$^{-3}$.
\end{itemize}
For conversion, 1\,nm$^{-3}$ is $10^{21}$\,cm$^{-3}$ and 1\,nm$^2$\,s$^{-1}$ is $10^{-14}$\,cm$^2$\,s$^{-1}$.

Find the onset of the layer, the split of the flux, the final doses and the layer thickness. Then determine how the result responds to the supply.

\paragraph{Solution: onset and fluxes.}
Equation \eqref{eq:tstar} gives $t^*=$ 12.6\,s. Until then all boron dissolves. Afterwards \eqref{eq:law} gives these shares of the supply:

\begin{center}
\begin{tabular}{rcc}
$t$ (s) & into silicon, $J/F$ & into the layer, $G/F$\\
\hline
20 & 0.583 & 0.417\\
60 & 0.303 & 0.697\\
300 & 0.131 & 0.869\\
1800 & 0.0533 & 0.947
\end{tabular}
\end{center}

The fluxes are equal at $2t^*$, which is 25.1\,s. The doses are equal at 77.0\,s.

\paragraph{Solution: doses and thickness.}
At the end of the exposure, $u=t/t^*$ is 143. The supplied dose is 90\,nm$^{-2}$. By \eqref{eq:qs} and \eqref{eq:qr}, the silicon holds 9.56\,nm$^{-2}$ and the layer holds 80.4\,nm$^{-2}$. Spread evenly at the density $n_B$, the rejected boron forms a layer of thickness
\begin{equation}
d=\frac{Q_r}{n_B},
\end{equation}
which is 1.61\,nm.

\paragraph{Solution: response to the supply.}
Double $F$ and keep everything else. The saturation time falls to a quarter, 3.14\,s. The silicon dose moves from 9.563 to 9.572\,nm$^{-2}$, a change of less than one percent. The layer thickness moves from 1.61 to 3.41\,nm. In this model run the extra boron goes almost entirely into the layer, as the late form \eqref{eq:qlate} implies.

To finish the same exposure without a layer, $t^*$ must be no shorter than the exposure time. Solving \eqref{eq:tstar} for the supply gives the limit
\begin{equation}
F_{\max}=\frac{C_s}{2}\sqrt{\frac{\pi D}{t}} .
\end{equation}
The assumed supply exceeds it by the factor $F/F_{\max}=\sqrt{t/t^*}$, which is 12.0. The supply would have to be lowered by at least this factor.

\paragraph{Solution: dissolving the layer.}
If the BCl$_3$ is shut off at the end of the exposure and the layer gives its boron back freely, \eqref{eq:exhaust} sets its lifetime. Solved numerically, it gives $t_2/t_1=$ 88.4, with both times counted from the start of the exposure. Holding the model system at 900\,$^\circ$C for one further exposure time therefore leaves part of the layer in place, and the surface stays at $C_s$ throughout that hold.